# Zero-Point Motion and the Effective Coordinate Temperature of an Oxide Trap

**Setting.** A trap in SiO2 near the silicon interface exchanges a carrier with the silicon. The change of charge state couples to one vibrational mode with coordinate $x$, modal mass $M$ and angular frequency $\omega$. Before the transition the energy surface is

$$V(x)=\tfrac12M\omega^2x^2 .$$

Afterwards it is

$$V_f(x)=\tfrac12M\omega^2(x-\Delta)^2-\varepsilon ,$$

where $\varepsilon$, the drive, is the energy released between the two minima. It is negative for an uphill transition. The relaxation energy is $\lambda=\tfrac12M\omega^2\Delta^2=S\hbar\omega$. The electronic matrix element is taken as independent of $x$.

Use the round values $\hbar\omega=60$ meV, $\lambda=1800$ meV (so $S=30$), $M=20$ u and $k_B=0.0861733$ meV/K.

The effective coordinate temperature $T_{\rm eff}$ is the temperature at which a classical oscillator in the same potential $V$ would have the same distribution of $x$ as the quantum oscillator.

## Part (a)

**Question.** Show that $T_{\rm eff}$ exists at $T=0$ and is near 348 K. Does this mean that the mode is thermally excited?

**Answer.** The classical density at temperature $T_{\rm cl}$ is proportional to $\exp[-V(x)/k_BT_{\rm cl}]$.

At $T=0$ the quantum mode is in its ground state, which the lowering operator annihilates:

$$\left(x+\frac{\hbar}{M\omega}\frac{d}{dx}\right)\psi_0=0
\quad\Rightarrow\quad \psi_0\propto e^{-M\omega x^2/2\hbar}.$$

Squaring doubles the exponent. Since $M\omega x^2/\hbar=\tfrac12M\omega^2x^2/(\tfrac12\hbar\omega)$,

$$|\psi_0|^2\propto e^{-M\omega x^2/\hbar}
=\exp\left[-\frac{V(x)}{\hbar\omega/2}\right].$$

This has the classical form at every $x$, with $k_BT_{\rm eff}=\hbar\omega/2$. Hence

$$T_{\rm eff}(0)=\frac{\hbar\omega}{2k_B}
=\frac{60}{2\times0.0861733}\ \text{K}=348.14\ \text{K}.$$

The mass and the coupling have dropped out. The mass does set the length scale: the variance is $\hbar/(2M\omega)$, which gives an rms coordinate of 4.17 pm.

The mode is not thermally excited, because only the ground level is occupied. The spread is zero-point motion. The mean potential energy is half the zero-point energy, $\hbar\omega/4=15$ meV, and this equals $\tfrac12k_BT_{\rm eff}$, as classical equipartition would require at 348 K.

## Part (b)

**Question.** Find $T_{\rm eff}$ at a bath temperature $T>0$, and prove that the whole distribution, not just its variance, has the classical form.

**Answer.** Write $x=\ell(a+a^\dagger)$ with $\ell^2=\hbar/(2M\omega)$ and $[a,a^\dagger]=1$. Let $\hat\rho=e^{-\beta H}/Z$, $\beta=1/k_BT$ and $n=1/(e^{\beta\hbar\omega}-1)$. The Fourier transform of the density is $C(k)=\langle e^{ikx}\rangle$.

Since $aH=(H+\hbar\omega)a$, moving $a$ through the density operator gives $a\hat\rho=e^{-\beta\hbar\omega}\hat\rho a$. Cyclicity of the trace then yields

$$\langle e^{ikx}a\rangle=\mathrm{Tr}(a\hat\rho e^{ikx})
=e^{-\beta\hbar\omega}\langle a e^{ikx}\rangle .$$

Because $[a,x]=\ell$ is a number, $[a,e^{ikx}]=ik\ell e^{ikx}$. Averaging this commutator gives

$$(1-e^{-\beta\hbar\omega})\langle ae^{ikx}\rangle=ik\ell C
\quad\Rightarrow\quad \langle ae^{ikx}\rangle=ik\ell(n+1)C .$$

For the raising operator the signs reverse: $a^\dagger\hat\rho=e^{\beta\hbar\omega}\hat\rho a^\dagger$ and $[a^\dagger,e^{ikx}]=-ik\ell e^{ikx}$. Thus

$$(1-e^{\beta\hbar\omega})\langle a^\dagger e^{ikx}\rangle=-ik\ell C
\quad\Rightarrow\quad \langle a^\dagger e^{ikx}\rangle=ik\ell nC .$$

Adding the two results,

$$C'(k)=i\langle xe^{ikx}\rangle=i\ell\,(ik\ell)(2n+1)C=-k\sigma^2C,
\qquad \sigma^2=\ell^2(2n+1).$$

With $C(0)=1$ the solution is $C=e^{-k^2\sigma^2/2}$, the transform of a Gaussian of variance $\sigma^2$. The classical density is also a Gaussian centred at zero, with variance $k_BT_{\rm cl}/(M\omega^2)$, so equal variances make the two densities identical. Using $2n+1=\coth(\hbar\omega/2k_BT)$,

$$k_BT_{\rm eff}=M\omega^2\sigma^2=\frac{\hbar\omega}{2}\coth\frac{\hbar\omega}{2k_BT}.$$

## Part (c)

**Question.** Examine the cold and hot limits, and evaluate $T_{\rm eff}$ at 77, 300 and 400 K.

**Answer.** Let $y=\hbar\omega/(2k_BT)$. When $y\gg1$, $\coth y\simeq1+2e^{-2y}$, so

$$T_{\rm eff}\simeq\frac{\hbar\omega}{2k_B}\left(1+2e^{-\hbar\omega/k_BT}\right).$$

The approach to the zero-temperature value is exponential. When $y\ll1$, $\coth y\simeq1/y+y/3$, and

$$T_{\rm eff}\simeq\frac{\hbar\omega}{2k_B}\left(\frac{2k_BT}{\hbar\omega}+\frac{\hbar\omega}{6k_BT}\right)
=T+\frac{(\hbar\omega)^2}{12k_B^2T}.$$

The classical result is recovered, with a positive quantum correction that decays as $1/T$.

At 77 K the population outside the ground level is $1.2\times10^{-4}$ and $T_{\rm eff}=348.22$ K, so the mode is practically frozen. At 300 K,

$$T_{\rm eff}=348.14\,\coth\frac{60}{2\times0.0861733\times300}\ \text{K}=423.9\ \text{K}.$$

At 400 K it is 496.2 K. The value of 348 K therefore belongs to the cold limit. It is neither a bath temperature to be substituted for $T$ nor an amount to be added to $T$.

## Part (d)

**Question.** Relate $T_{\rm eff}$ to the width of the multiphonon line shape.

**Answer.** The vertical gap between the surfaces is

$$U(x)=V_f-V=\lambda-\varepsilon-M\omega^2\Delta\,x .$$

The quadratic terms cancel because the frequencies are equal. The gap is thus Gaussian, with mean $\lambda-\varepsilon$ and variance

$$(M\omega^2\Delta)^2\frac{k_BT_{\rm eff}}{M\omega^2}
=M\omega^2\Delta^2k_BT_{\rm eff}=2\lambda k_BT_{\rm eff}.$$

The quantum line shape has lines at $E_m^f-E_n$ with weights $p_n|\langle m_f|n\rangle|^2$, where $p_n$ is the initial population. Both Hamiltonians contain the same kinetic energy, so $(H_f-E_n)|n\rangle=(H_f-H)|n\rangle=U|n\rangle$. Completeness of the final states then gives

$$\sum_m|\langle m_f|n\rangle|^2(E_m^f-E_n)=\langle n|U|n\rangle,$$

$$\sum_m|\langle m_f|n\rangle|^2(E_m^f-E_n)^2=\langle n|(H_f-E_n)^2|n\rangle=\langle n|U^2|n\rangle .$$

The mean and variance of the quantum line shape therefore equal those of the gap. At $T=0$ the standard deviation is $\sqrt{2\times1800\times30}=328.6$ meV, and at 300 K it is 362.7 meV. Higher moments need not agree, since $U$ does not commute with $H$.

## Part (e)

**Question.** A transition rate needs the line-shape weight at zero energy mismatch. Can it be found by treating the line shape as a Gaussian with $T_{\rm eff}$? Compare with the quantum result at $T=0$.

**Answer.** The lines are $\hbar\omega$ apart, so the Gaussian estimate of one line's weight is $\hbar\omega$ times the gap density at $U=0$:

$$G(\varepsilon)=\frac{\hbar\omega}{\sqrt{4\pi\lambda k_BT_{\rm eff}}}
\exp\left[-\frac{(\varepsilon-\lambda)^2}{4\lambda k_BT_{\rm eff}}\right].$$

For the quantum weight, let $a_f$ be the lowering operator of the displaced oscillator. From $x-\Delta=\ell(a_f+a_f^\dagger)$ it follows that $a_f=a-\Delta/2\ell$. The definition of $S$ gives $\Delta^2=2S\hbar/(M\omega)=4S\ell^2$, so $\Delta/2\ell=\sqrt S$ and $a_f|0\rangle=-\sqrt S|0\rangle$. Projecting on the final level $p_f$,

$$\sqrt{p+1}\,\langle(p+1)_f|0\rangle=-\sqrt S\,\langle p_f|0\rangle
\quad\Rightarrow\quad |\langle p_f|0\rangle|^2=\frac{S^p}{p!}|\langle0_f|0\rangle|^2 .$$

The weights must sum to one, which fixes $|\langle0_f|0\rangle|^2=e^{-S}$. Energy conservation selects $p=\varepsilon/\hbar\omega$, so the drives compared below are whole numbers of quanta.

At $\varepsilon=0$ the quantum weight is $e^{-30}=9.4\times10^{-14}$. The Gaussian exponent is

$$-\frac{\lambda}{4k_BT_{\rm eff}}=-\frac{S\hbar\omega}{2\hbar\omega}=-\frac S2=-15,$$

and with its prefactor $G=2.2\times10^{-8}$, too large by a factor of $2.4\times10^5$. The surfaces cross at $x=\Delta/2$, where the initial probability density is reduced by $e^{-S/2}$. The final ground state is reduced there by the same factor, and the squared overlap contains both. The Gaussian contains the initial factor alone.

If the quantum weight is written as $\exp(-\lambda/4k_BT_{\rm rate})$, then $\lambda/(4k_BT_{\rm rate})=S$ and

$$T_{\rm rate}=\frac{\hbar\omega}{4k_B}=174\ \text{K},$$

half of $T_{\rm eff}(0)$. This value applies to zero drive at $T=0$, and to a match with the bare exponential; keeping the prefactor of $G$ in the match gives about 189 K instead.

The ratio of $G$ to the quantum weight depends on the drive. The 300 K weights are thermal sums of numerically computed overlaps.

| $\varepsilon$ (meV) | ratio, 0 K | ratio, 300 K |
|---:|---:|---:|
| −480 | unbounded | 650 |
| 0 | $2.4\times10^5$ | 22 |
| 480 | 15 | 2.8 |
| 1800 | 1.00 | 1.00 |

At $\varepsilon=\lambda$ the crossing lies at the initial minimum, and the Gaussian samples the centre of the line. It stays accurate near the centre and fails in the tails. At small drive it overestimates, as the table shows. Well above $\lambda$ it underestimates, because the quantum line is skewed towards large $p$: at $T=0$ and $\varepsilon=2\lambda$ ($p=60$) the two formulas give a ratio of about 0.05. For an uphill transition from the ground level at $T=0$ no final level conserves energy, so the quantum weight is zero, yet $G=2.6\times10^{-12}$ at $\varepsilon=-480$ meV. Because the two surfaces have the same frequency, their zero-point energies cancel in the energy balance. Zero-point motion here spreads the coordinate but supplies no energy to the transition.

## Part (f)

**Question.** How far does the result carry over to a real oxide trap?

**Answer.** The parameters are rough but reasonable for SiO2: its network vibrations extend to roughly 150 meV, and a relaxation energy of the order of 1 eV is plausible for a trap whose bonds rearrange when its charge changes. For a singly charged trap 1 nm from the interface in a uniform field, a 480 meV shift of the drive needs $0.48\ \text{V}/10^{-7}\ \text{cm}=4.8$ MV/cm, a high field but below the rough 10 MV/cm scale of oxide breakdown. Devices working at 300 to 400 K have $T_{\rm eff}$ between 424 and 496 K in this model; the 348 K limit concerns cryogenic operation.

The single-mode assumption affects the temperature inferred from the gap variance. Independent modes add their gap variances, each contributing $2\lambda_j(\hbar\omega_j/2)$ at $T=0$. With the total $\lambda$ held fixed and 20% of it moved to a 140 meV mode, the temperature inferred from the gap variance is

$$\frac{0.8\times60+0.2\times140}{2\times0.0861733}\ \text{K}=441\ \text{K}.$$

The 60 meV mode itself keeps its 348 K.

Weak anharmonicity changes the zero-point spread little. For example, a Morse surface 5 eV deep, with the same curvature at its minimum, has a ground-state variance that the harmonic relation $k_BT=M\omega^2\sigma^2$ converts to 349.7 K, against 348.1 K for the parabola. Far from the minimum it matters more: at $x=\Delta/2=22.9$ pm on the stretched side, the Morse energy is 336 meV against 450 meV for the parabola, and at the same distance on the compressed side it is 612 meV. The crossing itself also moves away from $\Delta/2$. A rate that depends on the crossing region can therefore be expected to rise or fall, depending on the direction of the displacement, while the ground-state variance of $x$ hardly moves; the size of that change is not computed here.

A different frequency in the final state would leave the initial coordinate distribution, and hence $T_{\rm eff}$, unchanged. It would make the gap quadratic in $x$, so the variance formula of part (d) would no longer hold. A complete capture rate also needs the electronic coupling, including carrier tunnelling to the trap, and the carrier energy distribution. The numerical output lists the computed values.

## Numbers as computed

```
mode energy: 60.0 meV; modal mass: 20.0 u
relaxation energy: 1800 meV; Huang-Rhys factor S: 30.0
Boltzmann constant: 0.0861733 meV/K
displacement between minima: 45.72 pm
T = 0 K: T_eff from density 348.14 to 348.14 K, formula 348.14 K
   rms coordinate 4.173 pm, mean potential energy 15.000 meV, gap std 328.6 meV
T = 77 K: T_eff from density 348.22 to 348.22 K, formula 348.22 K
   rms coordinate 4.174 pm, mean potential energy 15.004 meV, gap std 328.7 meV
   population outside ground level: 1.183e-04
T = 300 K: T_eff from density 423.94 to 423.94 K, formula 423.94 K
   rms coordinate 4.605 pm, mean potential energy 18.266 meV, gap std 362.7 meV
   population outside ground level: 9.818e-02
T = 400 K: T_eff from density 496.24 to 496.24 K, formula 496.24 K
   rms coordinate 4.983 pm, mean potential energy 21.381 meV, gap std 392.4 meV
   population outside ground level: 1.754e-01
zero-temperature k_B*T_eff: 30.000 meV
T = 0 K, drive -480 meV: true weight 0.000e+00, T_eff Gaussian 2.572e-12, ratio unbounded
T = 0 K, drive 0 meV: true weight 9.358e-14, T_eff Gaussian 2.228e-08, ratio 2.381e+05
T = 0 K, drive 480 meV: true weight 1.523e-06, T_eff Gaussian 2.286e-05, ratio 15.01
T = 0 K, drive 1800 meV: true weight 7.263e-02, T_eff Gaussian 7.284e-02, ratio 1.003
T = 300 K, drive -480 meV: true weight 2.666e-13, T_eff Gaussian 1.724e-10, ratio 646.5
T = 300 K, drive 0 meV: true weight 1.356e-08, T_eff Gaussian 2.951e-07, ratio 21.77
T = 300 K, drive 480 meV: true weight 3.087e-05, T_eff Gaussian 8.764e-05, ratio 2.839
T = 300 K, drive 1800 meV: true weight 6.597e-02, T_eff Gaussian 6.600e-02, ratio 1
rate-exponent temperature at 0 K, zero drive: 174.07 K
oxide field for 480 meV shift at 1.0 nm depth: 4.80 MV/cm
Morse depth: 5000 meV; variance temperature at 0 K: 349.71 K
energy at harmonic crossing coordinate: harmonic 450.0 meV, Morse (stretched side) 335.9 meV
second mode: 140 meV with 20 % of relaxation energy
two-mode gap-variance temperature at 0 K: 440.97 K
```
